# Steam oxidation of bare and oxide-covered silicon: two final thicknesses

## Question

Two flat silicon wafers are oxidized together in steam for \(t=1\) h. One is bare. The other already carries 100 nm of thermal oxide. The temperature and the steam pressure are constant. Oxide growth is described by

\[
\frac{dx}{dt}=\frac{B}{A+2x},\qquad A=0.2\ \mu\text{m},\quad B=0.3\ \mu\text{m}^2/\text{h},
\]

where \(x\) is the total oxide thickness, including any oxide present at the start.

**(a)** Derive this growth law from the transport of oxidant to the silicon and its reaction there. Express \(A\) and \(B\) in terms of microscopic quantities, and state the assumptions.

**(b)** Integrate the law for an initial thickness \(x_0\). Show that the initial oxide can be replaced by an earlier starting time, and find that time shift.

**(c)** Calculate both final thicknesses.

**(d)** Find the final difference in thickness between the wafers. Under what condition would it be right to add 100 nm to the result for the bare wafer?

**(e)** Find the short-time and long-time limits for the bare wafer, and decide which is closer to the present case.

**(f)** How much silicon does each wafer lose during the hour? Take densities of 2.33 g/cm³ for silicon and 2.20 g/cm³ for the oxide, and molar masses of 28.09 and 60.08 g/mol.

**(g)** Is the steady-flux assumption good enough here? Take a dissolved water concentration of \(3\times10^{19}\) cm⁻³, a rough value. Which departures from the stated conditions matter most on a real wafer?

## Model answers

### (a) The growth law

The oxidant takes three steps in series: it enters the oxide from the gas, diffuses through the oxide, and reacts at the silicon interface. Let \(C^*\) be its concentration in oxide at equilibrium with the gas, \(C_s\) its actual concentration just inside the outer surface, and \(C_i\) that at the silicon interface. Let \(h\) be the gas-to-oxide transfer velocity, \(D\) the diffusivity in the oxide, and \(k\) the reaction velocity.

We assume that the oxidant is a neutral dissolved species, that the reaction is first order, and that the oxide is uniform. We also assume a quasi-steady flux: the oxidant profile adjusts quickly compared with the growth, so that the same flux \(F\) passes through every step:

\[
F=h(C^*-C_s),\qquad F=\frac{D(C_s-C_i)}{x},\qquad F=kC_i .
\]

Solve each equation for its concentration drop:

\[
C^*-C_s=\frac{F}{h},\qquad C_s-C_i=\frac{Fx}{D},\qquad C_i=\frac{F}{k}.
\]

When the three are added, \(C_s\) and \(C_i\) cancel on the left:

\[
C^*=F\left(\frac1h+\frac{x}{D}+\frac1k\right)
\quad\Rightarrow\quad
F=\frac{C^*}{1/h+x/D+1/k}.
\]

The bracket is a sum of resistances, of which only the diffusion term grows with \(x\).

Let \(N_1\) be the number of oxidant molecules built into unit volume of oxide. For steam this is two H₂O per SiO₂ unit. A flux \(F\) then makes oxide at the rate \(dx/dt=F/N_1\). Multiplying numerator and denominator by \(2D\) gives

\[
\frac{dx}{dt}=\frac{2DC^*/N_1}{2D(1/h+1/k)+2x}.
\]

Comparison with the stated law gives

\[
A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N_1}.
\]

Thus \(A/2\) is the oxide thickness at which diffusion offers as much resistance as the other two steps together. Here it is 100 nm.

### (b) Integration and the time shift

Separate the variables and integrate from \(x_0\) at time zero to \(x\) at time \(t\):

\[
\int_{x_0}^{x}(A+2x')\,dx'=B\int_0^t dt'
\quad\Rightarrow\quad
x^2+Ax-x_0^2-Ax_0=Bt .
\]

Moving the initial terms to the right gives

\[
x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_0^2+Ax_0}{B}.
\]

This is the equation of a wafer that was bare at time \(-\tau\). The replacement works because the growth rate depends on the present thickness alone, provided that the old oxide has the same transport properties as the new.

To solve for \(x\), add \(A^2/4\) to both sides of the integrated equation. The left side becomes \((x+A/2)^2\). On the right, \(x_0^2+Ax_0+A^2/4=(x_0+A/2)^2\). Since \(x+A/2\) is positive, the positive root applies:

\[
x=-\frac A2+\sqrt{\left(x_0+\frac A2\right)^2+Bt}.
\]

At \(t=0\) this returns \(x=x_0\), as it must.

### (c) The two thicknesses

Work in micrometres and hours, so that \(Bt=0.30\ \mu\text{m}^2\).

For the bare wafer, \(x_0=0\):

\[
x_1=-0.1+\sqrt{0.01+0.30}=-0.1+0.5568=0.4568\ \mu\text{m}.
\]

For the covered wafer, \(x_0=0.1\ \mu\text{m}\):

\[
x_2=-0.1+\sqrt{0.04+0.30}=-0.1+0.5831=0.4831\ \mu\text{m}.
\]

The final thicknesses are therefore **457 nm on the bare wafer and 483 nm on the covered wafer**. The second figure includes the original 100 nm, so the oxide added there is 383 nm.

The time shift of the covered wafer is

\[
\tau=\frac{0.01+0.02}{0.3}=0.1\ \text{h}=6\ \text{min}.
\]

Its final thickness is that of an initially bare wafer oxidized for 1.1 h.

Substitution confirms the roots. For the bare wafer \(x_1^2+Ax_1=0.209+0.091=0.300\ \mu\text{m}^2\), and for the covered wafer \(x_2^2+Ax_2=0.233+0.097=0.330\ \mu\text{m}^2\), which equals \(B(t+\tau)\).

The growth can also be computed without the integrated formula, by solving the three flux balances of part (a) at each thickness and integrating the resulting rate numerically. This gives 456.8 nm and 483.1 nm. Only the sum \(1/h+1/k\) enters, so the result does not depend on how that sum is split between the gas step and the interface; the one tenth given to the gas step in this calculation is an arbitrary choice. A bare wafer grown in the same way for 0.1 h reaches 100.0 nm, in agreement with \(\tau\).

### (d) The final difference

Subtract the equation for \(x_1\) from that for \(x_2\). The common term \(Bt\) cancels:

\[
x_2^2-x_1^2+A(x_2-x_1)=x_0^2+Ax_0 .
\]

The left side has the factor \(x_2-x_1\), so

\[
x_2-x_1=\frac{x_0^2+Ax_0}{x_1+x_2+A}
=\frac{0.0300}{0.4568+0.4831+0.2}
=0.0263\ \mu\text{m}.
\]

The lead has fallen from 100 nm to 26 nm. The numerator is fixed while the denominator grows with time, so the lead keeps shrinking. The rates show the cause. At the start the bare wafer grows at \(B/A=1500\) nm/h, and the covered wafer at \(0.3/(0.2+0.2)=0.75\ \mu\text{m/h}=750\) nm/h. After one hour the rates are 269 and 257 nm/h. The covered wafer is still the slower one, but by little.

To see when simple addition would hold, let the old film have a different diffusivity \(D'\) but the same solubility, and let \(y\) be the thickness of new oxide alone. The resistance of the oxide is then \(x_0/D'+y/D\) in place of \(x/D\). Repeating the last step of part (a) gives

\[
\frac{dy}{dt}=\frac{B}{A+2\beta x_0+2y},\qquad \beta=\frac{D}{D'} .
\]

This is the law for a bare wafer with \(A\) replaced by \(A+2\beta x_0\). For identical oxides \(\beta=1\), and the effective constant is \(0.4\ \mu\text{m}\):

\[
y=-0.2+\sqrt{0.04+0.30}=0.3831\ \mu\text{m},
\]

which agrees with the 383 nm found above. If the old film offered no resistance, \(\beta\to0\), the new oxide would be as thick as on the bare wafer and the total would be \(457+100=557\) nm. With the given \(A\), \(B\) and \(t\), simple addition therefore requires an old film of negligible diffusion resistance. For the thermal oxide of the question, simple addition overestimates the total by 74 nm.

With identical oxides, addition would also be nearly right if both final thicknesses were small compared with \(A\). Diffusion would then hardly matter, and the formula for \(x_2-x_1\) above reduces to \(x_2-x_1\approx Ax_0/A=x_0\). This condition is sufficient but not necessary. With \(y=x_2-x_0\), the same formula gives the error of addition as \(x_0-(x_2-x_1)=x_0(x_1+y)/(x_1+x_2+A)\). The error is small compared with \(x_0\) whenever the new growth \(x_1+y\) is small compared with \(x_0+A\), that is, for a short enough oxidation; after 30 s the lead of the 100 nm film is still 94 nm. After one hour \(x_1+y=0.84\ \mu\text{m}\) exceeds \(x_0+A=0.3\ \mu\text{m}\), so the condition is not met.

### (e) The two limits

For \(x_0=0\), write the solution as

\[
x=\frac A2\left(\sqrt{1+\frac{4Bt}{A^2}}-1\right).
\]

**Short times.** If \(4Bt/A^2\ll1\), then \(\sqrt{1+u}\approx1+u/2\) gives

\[
x\approx\frac A2\cdot\frac{2Bt}{A^2}=\frac BA\,t .
\]

Growth is linear, because the oxide is too thin to hinder the oxidant. The condition reads \(t\ll A^2/(4B)=0.033\) h, or 2 min.

**Long times.** If \(Bt\gg A^2/4\), expand the root about \(\sqrt{Bt}\):

\[
x\approx\sqrt{Bt}-\frac A2+\frac{A^2}{8\sqrt{Bt}} .
\]

The leading term is parabolic growth, limited by diffusion.

The leading terms of the two limits, \((B/A)t\) and \(\sqrt{Bt}\), are equal at \(t=A^2/B=0.133\) h, or 8 min. One hour is 7.5 times as long, so the long-time limit is the closer one. Its three terms give \(547.72-100+9.13=456.85\) nm, against 456.78 nm from the full solution. The leading term alone, 548 nm, is 20 % above the full solution, so the constant correction \(-A/2\) cannot be dropped. The linear formula would give 1500 nm.

Both leading terms are too large for a reason visible in the integrated law,

\[
t=\frac{x^2}{B}+\frac{x}{B/A}.
\]

The two terms on the right are positive, so each is smaller than \(t\). Hence \(x<\sqrt{Bt}\) and \(x<(B/A)t\). Each estimate ignores part of the resistance. At the end of the hour diffusion supplies \(2x_1/(A+2x_1)=82\,\%\) of the total resistance on the bare wafer.

### (f) Silicon consumed

Each SiO₂ unit takes one silicon atom from the wafer. For growth on a flat face of fixed area, the ratio of silicon lost to oxide gained is the ratio of molar volumes:

\[
\frac{\Delta x_{\text{Si}}}{\Delta x}
=\frac{28.09/2.33}{60.08/2.20}=0.441 .
\]

The bare wafer loses \(0.441\times457\approx202\) nm of silicon. The covered wafer loses \(0.441\times383\approx169\) nm. The added thickness must be used for the second wafer, since the silicon in its first 100 nm of oxide was consumed earlier.

### (g) Validity and the real wafer

**Steady flux.** With two H₂O per SiO₂ unit, the given solubility and oxide density lead to \(C^*/N_1=6.8\times10^{-4}\). Since \(D=BN_1/(2C^*)\), the time to diffuse across the final oxide on the bare wafer is of order

\[
\frac{x_1^2}{D}=\frac{2C^*}{N_1}\,\frac{x_1^2}{B}
=\frac{2(6.8\times10^{-4})(0.209)}{0.3}\ \text{h}\approx9\times10^{-4}\ \text{h},
\]

about 3 s. The profile thus follows the growth closely.

A numerical solution of the time-dependent diffusion equation with a moving interface gives the size of the error. It keeps the same \(A\) and \(B\), holds the outer surface at \(C^*\), and starts with no oxidant in the oxide. The final thickness falls short of the steady-flux result by about 0.06 nm, both for a 1 nm starting film, which stands for the bare wafer, and for the 100 nm film. Making \(C^*/N_1\) ten times larger raises the shortfall by a factor between nine and eleven, as expected for an error caused by oxidant stored in the oxide. The assumption is good enough here.

**The real case.** The given constants lie in the rough range for steam oxidation of (111) silicon near 1000 °C. Many devices are made on (100) faces, where the linear constant \(B/A\) is lower by a factor of roughly 1.7. With \(B\) and the initial oxide held fixed, this lowers the final thicknesses by 53 nm (bare) and 42 nm (covered), to roughly 400 and 440 nm. Heavy doping can speed up the interface reaction. If it doubled \(B/A\) at fixed \(B\), an illustrative choice, the thicknesses would rise by 43 and 35 nm. As treated here, these two cases change only \(A\); the method of solution is unchanged. A dopant that enters the oxide, as heavy boron does, can change \(B\) as well, and that effect is not included in these figures.

Furnace errors of the sizes chosen below matter less, but the ranking depends on the size: with the same activation energies, a temperature 25 K too high adds 55 and 50 nm, comparable to the change of face.

- A temperature 10 K too high adds 22 nm (bare) and 20 nm (covered), for rough activation energies of 0.78 eV for \(B\) and 2.05 eV for \(B/A\).
- A steam pressure 5 % too low removes about 14 and 13 nm, if \(C^*\), and hence \(B\), is proportional to pressure while \(A\) stays fixed.

The state of the bare surface matters less. A 2 nm native film adds 0.4 nm to the final thickness. Even 20 nm of oxide formed at once at the start, a pessimistic allowance for fast initial growth of the kind known from dry oxygen, would add 4 nm. The reason is that of part (d): an early lead is mostly lost as the oxide thickens.

For an actual process, then, 457 and 483 nm are estimates that can shift by tens of nanometres with crystal face, doping and temperature. The decimals kept in part (c) serve to check the arithmetic and do not express the accuracy of a furnace run.

## Numbers as computed

```
A: 0.20 um
B: 0.30 um2/h
oxidation time: 1.00 h
initial oxide on covered wafer: 100.0 nm
linear rate constant B/A: 1.50 um/h
x0^2 + A x0, covered: 0.0300 um2
head start tau: 0.1000 h
head start tau: 6.00 min
right side, bare: 0.3000 um2
right side, covered: 0.3300 um2
square root, bare: 0.55678 um
square root, covered: 0.58310 um
FINAL bare: 456.8 nm
FINAL bare: 0.4568 um
FINAL covered: 483.1 nm
FINAL covered: 0.4831 um
numerical growth, bare: 456.8 nm
numerical growth, covered: 483.1 nm
bare wafer after tau: 100.0 nm
final lead of covered wafer: 26.3 nm
oxide added on covered wafer: 383.1 nm
wrong sum: bare result + old oxide: 556.8 nm
growth rate, bare start: 1500 nm/h
growth rate, bare end: 269 nm/h
growth rate, covered start: 750 nm/h
growth rate, covered end: 257 nm/h
linear-only estimate, bare: 1500 nm
parabolic-only estimate, bare: 547.7 nm
diffusion share of resistance, bare end: 82.0 %
density Si (input): 2.33 g/cm3
density SiO2 (input): 2.20 g/cm3
Si consumed per oxide thickness: 0.441 (ratio)
Si consumed in the hour, bare: 201.6 nm
Si consumed in the hour, covered: 169.1 nm
dissolved H2O (rough input): 3.0e+19 cm^-3
Cstar/N1: 6.80e-04 (ratio)
storage deficit, 1 nm seed: 0.058 nm
storage deficit, covered: 0.061 nm
2 nm native film, change of bare result: 0.36 nm
20 nm fast offset, change of bare result: 3.94 nm
temperature (rough): 1273 K
activation energy of B (rough): 0.78 eV
activation energy of B/A (rough): 2.05 eV
10 K hotter: bare +22.3 nm, covered +20.3 nm
pressure 5 % lower: bare -13.6 nm, covered -13.0 nm
(100) face, B/A lower by 1.7: bare -53.3 nm, covered -42.4 nm
heavy doping, B/A doubled: bare +43.2 nm, covered +34.8 nm
```
